# Landauer's Nucleation Paradox: Barrier of a Half-Spheroidal Domain in BaTiO3

## Definitions and conventions

A uniaxial ferroelectric fills the space $z>0$ above a flat, ideal metal electrode. Its spontaneous polarization is $-P$ along $z$, and the applied field is $+E$ along $z$, so reversal to $+P$ is favoured. A reversed nucleus stands on the electrode as half of a spheroid, with base radius $r$, length $l$ and volume

$$V=\tfrac{2\pi}{3}r^2l .$$

The domain wall is treated as a sharp surface with the same energy $\sigma$ per area for every orientation. The disc touching the electrode is not a wall and costs nothing. Apart from the switchable polarization, the crystal responds linearly, with relative permittivities $\epsilon_a$ across and $\epsilon_c$ along the polar axis. There are no free carriers, defects, surface layers or earlier domains, and the second electrode is far away.

The inputs are round numbers of the rough size appropriate to tetragonal BaTiO3 near room temperature, not measured data: $P=0.25$ C/m², $\sigma=10$ mJ/m², $\epsilon_a=2000$, $\epsilon_c=200$, $T=300$ K. The field is $E=1$ kV/cm $=10^5$ V/m, of the order of an ordinary coercive field. The thermal energy is $kT=4.14\times10^{-21}$ J.

## The energy of a reversed region

With the electrodes held at fixed potentials, the quantity that decreases in a spontaneous change is the electric enthalpy

$$G=\int\left[-\tfrac12\epsilon_0\,\mathbf E_t\!\cdot\!\epsilon\,\mathbf E_t-\mathbf p\cdot\mathbf E_t\right]d^3x .$$

Here $\mathbf p$ is the switchable polarization and $\mathbf E_t$ the total field. Write $\mathbf E_t=\mathbf E+\mathbf e$, where $\mathbf e=-\nabla\varphi$ and $\varphi=0$ on the electrodes. Two integrals simplify after integration by parts:

- $\int\mathbf E\cdot\epsilon\,\mathbf e\,d^3x=0$, because $\epsilon\mathbf E$ is uniform.
- $\int\mathbf e\cdot(\epsilon_0\epsilon\,\mathbf e+\mathbf p)\,d^3x=0$, because the displacement has no divergence.

The second identity turns $-\frac12\epsilon_0\int\mathbf e\cdot\epsilon\,\mathbf e$ into $+\frac12\int\mathbf p\cdot\mathbf e$. Apart from a constant, $G=-\int\mathbf p\cdot\mathbf E-\frac12\int\mathbf p\cdot\mathbf e$. The uniform part $-P$ of $\mathbf p$ produces no $\mathbf e$ and drops out of the last integral. What remains is the change $\Delta p=2P$ inside the nucleus. Adding the wall energy, with $A$ the wall area, gives

$$U=-2PEV+\sigma A+U_d,\qquad U_d=-\tfrac12\int\Delta p\,e_z\,d^3x=\tfrac12\epsilon_0\int\mathbf e\cdot\epsilon\,\mathbf e\,d^3x\ \ge 0 .$$

## Back-of-envelope: a floor for the barrier

Since $U_d\ge0$, omitting it can only lower the barrier. For a given volume, the smallest wall is then a hemisphere: reflecting the nucleus in the electrode doubles both volume and wall area, and a sphere has the least area for its volume. For a hemisphere,

$$U=2\pi\sigma r^2-\tfrac{4\pi}{3}PEr^3,\qquad \frac{dU}{dr}=4\pi\sigma r-4\pi PEr^2=0\ \Rightarrow\ r=\frac{\sigma}{PE}.$$

Substitution gives the maximum

$$U_{\rm floor}=2\pi\frac{\sigma^3}{(PE)^2}-\frac{4\pi}{3}\frac{\sigma^3}{(PE)^2}=\frac{2\pi}{3}\frac{\sigma^3}{(PE)^2}.$$

With $PE=2.5\times10^4$ J/m³, the radius is $0.4$ µm and

$$U_{\rm floor}=2.09\times\frac{10^{-6}}{6.25\times10^{8}}\ \text{J}\approx3.4\times10^{-15}\ \text{J}\approx8\times10^5\,kT .$$

A growing nucleus of any shape must pass through the volume of this critical hemisphere, so within the sharp-wall model no shape has a lower barrier. Electrostatics raises it further.

## Depolarization energy

The electrode is replaced by a mirror image. If $\Delta p$ is continued as an even function of $z$, its charge density $-\partial_z\Delta p$ is odd. The potential is then odd too, and vanishes at $z=0$ as the electrode requires. The half spheroid therefore has half the energy of a full spheroid in an unbounded crystal.

For the full spheroid, Gauss's law in Fourier space reads

$$-\epsilon_0(\epsilon_ak_\perp^2+\epsilon_ck_z^2)\varphi_k=ik_z\Delta p_k ,$$

and with $e_{z,k}=-ik_z\varphi_k$,

$$e_{z,k}=-\frac{k_z^2\,\Delta p_k}{\epsilon_0(\epsilon_ak_\perp^2+\epsilon_ck_z^2)} .$$

Stretching the axes maps the spheroid to a sphere, so $|\Delta p_k|^2$ depends only on $q=\sqrt{r^2k_\perp^2+l^2k_z^2}$. Set $k_z=q\mu/l$ and $k_\perp=q\sqrt{1-\mu^2}/r$. The fraction above then depends on $\mu$ alone, and the $q$ integral merely restores $\int|\Delta p_k|^2d^3k/(2\pi)^3=(2P)^2\,(2V)$. Taking half of the full energy,

$$U_d=\frac{2P^2V}{\epsilon_0}\int_0^1\frac{\mu^2\,d\mu}{\epsilon_a(l/r)^2(1-\mu^2)+\epsilon_c\mu^2}=\frac{2NP^2V}{\epsilon_0\epsilon_c}.$$

With the scaled aspect ratio $a=(l/r)\sqrt{\epsilon_a/\epsilon_c}>1$,

$$N=\int_0^1\frac{\mu^2d\mu}{a^2-(a^2-1)\mu^2}=\frac{1}{a^2-1}\left[\int_0^1\frac{a^2\,d\mu}{a^2-(a^2-1)\mu^2}-1\right]$$

$$=\frac1{a^2-1}\left[\frac{a\ln(a+\sqrt{a^2-1})}{\sqrt{a^2-1}}-1\right].$$

For $a\gg1$ this becomes $N\approx(\ln 2a-1)/a^2$. Define $\Lambda=\ln 2a-1$. Then $N/\epsilon_c\approx r^2\Lambda/(\epsilon_al^2)$, and

$$U_d\approx\gamma\frac{r^4}{l},\qquad \gamma=\frac{4\pi P^2\Lambda}{3\epsilon_0\epsilon_a}.$$

At fixed volume $r^4/l\propto V^2/l^3$, so a longer nucleus has a lower depolarization energy. At ordinary coercive fields this makes the critical shape a needle, as the numbers below confirm.

## The critical nucleus

For $l\gg r$ the wall is almost parallel to the axis, and its area is

$$A\approx\int_0^l2\pi r\sqrt{1-z^2/l^2}\,dz=2\pi r\,l\,\frac{\pi}{4}=\frac{\pi^2}{2}rl .$$

With $\alpha=4\pi PE/3$ and $\beta=\pi^2\sigma/2$,

$$U=-\alpha r^2l+\beta rl+\gamma\frac{r^4}{l}.$$

Treat the slowly varying $\Lambda$ as constant for now. Fix $v=r^2l$, which is proportional to the volume, and substitute $l=v/r^2$:

$$U=-\alpha v+\frac{\beta v}{r}+\frac{\gamma r^6}{v}.$$

Both shape-dependent terms are convex in $r$, so there is one minimum:

$$-\frac{\beta v}{r^2}+\frac{6\gamma r^5}{v}=0\ \Rightarrow\ r^7=\frac{\beta v^2}{6\gamma},\qquad \frac{\gamma r^6}{v}=\frac{\beta v}{6r}.$$

The lowest energy at given volume is therefore

$$W(v)=-\alpha v+\frac76\frac{\beta v}{r},\qquad r\propto v^{2/7}.$$

The second term grows as $v^{5/7}$, so $W$ first rises, then falls, with a single maximum where

$$\frac{dW}{dv}=-\alpha+\frac57\cdot\frac76\frac{\beta}{r}=0\ \Rightarrow\ r^*=\frac{5\beta}{6\alpha}=\frac{5\pi\sigma}{16PE}.$$

Putting $v=r^2l$ into the shape condition gives $r^7=\beta r^4l^2/(6\gamma)$, hence

$$l^{*2}=\frac{6\gamma r^{*3}}{\beta}.$$

At the maximum $\alpha v=\frac56\beta v/r$, so

$$U^*=\left(\frac76-\frac56\right)\frac{\beta v}{r}=\frac{\beta r^*l^*}{3}=\frac{\pi^2}{6}\sigma r^*l^* .$$

Every continuous growth path among half spheroids crosses the volume at which $W$ is largest, and there its energy is at least $U^*$. This makes $U^*$ the barrier and not merely a stationary value. In units of $U^*$ the field, wall and depolarization terms are $-\frac52$, $3$ and $\frac12$.

## Numbers at 1 kV/cm

The radius is

$$r^*=\frac{5\pi\times0.010}{16\times2.5\times10^4}\ \text{m}=0.393\ \text{µm}.$$

Because $\Lambda$ contains $l^*/r^*$, the length is found by iteration, which settles at $\Lambda=4.92$ and $l^*=23.1$ µm. The aspect ratio is 59, consistent with the needle approximation. Then

$$U^*=\frac{\pi^2}{6}(0.010)(3.93\times10^{-7})(2.31\times10^{-5})\ \text{J}\approx1.5\times10^{-13}\ \text{J}\approx3.6\times10^7\,kT .$$

## How good is the frozen logarithm?

Let $x=\ln(r/r^*)$ and $y=\ln(l/l^*)$. Restoring the variation of $\Lambda$,

$$\frac{U}{U^*}=-\tfrac52e^{2x+y}+3e^{x+y}+\tfrac12e^{4x-y}\left[1+\frac{y-x}{\Lambda}\right].$$

The remaining slope at $x=y=0$ is $(-1,+1)/(2\Lambda)$, which points along $x=-y$. To leading order the second derivatives of $U/U^*$ there are $1$ for $xx$, $1$ for $yy$ and $-4$ for $xy$. Because the first two are equal, the curvature does not couple the directions $x=-y$ and $x=y$, so the stationary point shifts along $x=-y$. On that line, with $x=d$, the change to leading order is $-d/\Lambda+5d^2$. Its minimum is at $d=1/(10\Lambda)$ and equals $-1/(20\Lambda^2)$. The true pass should thus have a radius about 2% larger, a length about 2% smaller and a barrier about 0.2% lower.

A numerical search using the full wall area and full $N$, minimizing over shape and then maximizing over volume, gives $r=0.402$ µm, $l=22.6$ µm and $3.60\times10^7\,kT$. The closed form is 0.2% above this. That is the error of the approximation within the model; the uncertainty of the inputs is far larger.

The linear background is also an idealization at the needle's tip. The normal displacement is continuous there and the field inside is small, so the field just outside is nearly $2P/(\epsilon_0\epsilon_c)\approx2.8$ MV/cm, far beyond the range of linear response. The needle's depolarization energy is therefore a model value. The floor found earlier does not depend on its size, only on its not being negative.

## Comparison with thermal energy

Suppose there are $n=10^{19}$ sites per m², each attempting $f=10^{13}$ times per second. The expected number of nuclei on an area $S$ in time $t$ is $nfSt\,e^{-U^*/kT}$. One event requires

$$\frac{U^*}{kT}\le\ln(nfSt).$$

For 1 mm² and 1 s the right side is $\ln10^{26}\approx60$. The barrier exceeds this by a factor of about $6\times10^5$. The waiting time in seconds is a number with some 16 million digits. Since the prefactor enters through a logarithm, no plausible change in it matters: ten more powers of ten would raise the limit by only 23.

The conclusion holds over a range of fields around the chosen one. The full energy gives $2.1\times10^8\,kT$ at 0.5 kV/cm and still $9.8\times10^4\,kT$ at 10 kV/cm. If at 10 kV/cm the wall energy is also cut to a third and $\epsilon_a$ doubled, about $2600\,kT$ remains. Yet bulk BaTiO3 crystals switch at fields of the order of 1 kV/cm. This is Landauer's paradox.

## Scaling, and what would remove the barrier

Inserting $r^*$ and $l^*$ into $U^*$ gives

$$U^*\propto\frac{\sigma^3\Lambda^{1/2}}{P^{3/2}\epsilon_a^{1/2}E^{5/2}} .$$

The cube law in $\sigma$ also holds for the full energy. If $\sigma$, $r$ and $l$ are all multiplied by $\lambda$, each of the three terms is multiplied by $\lambda^3$, so the whole landscape scales.

The field exponent is slightly steeper than $-\frac52$. At a stationary point the shifts of $r$ and $l$ do not contribute to $dU^*/dE$, so

$$\frac{d\ln U^*}{d\ln E}=\frac{-2PEV}{U^*},$$

which is the field term's share of the barrier. Numerically both sides are $-2.557$. Merz's law, a switching rate proportional to $\exp(-\text{const}/E)$, would need a barrier that halves when the field doubles. Here, going from 1 to 2 kV/cm lowers it by a factor of 5.9. The model thus fails to give the Merz form as well as the observed possibility of switching.

Two changes would bring the barrier down to $60\,kT$:

- **A stronger field.** About 180 kV/cm is needed at full wall energy. The nucleus is then 2.3 nm in radius and 6.3 nm long.
- **A cheaper wall.** At 1 kV/cm, $\sigma$ must fall by a factor of $(6\times10^5)^{1/3}\approx84$, to 0.12 mJ/m². The radius becomes 4.8 nm, with the aspect ratio unchanged.

At such radii a sharp wall and a linear background are doubtful, so these values are guides to scale rather than predictions. The first value also lies outside the range of the model for BaTiO3. Standard Landau–Devonshire descriptions of this crystal at 300 K make the uniform $-P$ state itself unstable at roughly 130 to 160 kV/cm, so at 180 kV/cm there is no metastable state left from which to nucleate.

For wall energies of the assumed size and at fields up to about 10 kV/cm, typical of bulk crystals, the calculation excludes thermal nucleation of a sharp-walled domain at an ideal electrode of a perfect crystal. This exclusion does not carry over to thin films that switch at tens to hundreds of kV/cm. With $\sigma$ cut to a third, the scaling above brings the barrier to about $60\,kT$ near 50 kV/cm. It does not identify what happens instead. Reversed domains that survive earlier switching, defects or surface layers that supply local fields, and diffuse walls that make small nuclei cheaper each violate one of the stated assumptions. Choosing among them requires a calculation or an experiment that treats that ingredient explicitly. The full set of values is in the numerical output below.

## Computed values

```
INPUTS (round model values)
polarization P = 0.25 C/m^2
wall energy sigma = 10.0 mJ/m^2
permittivities eps_a, eps_c = 2000, 200 (relative)
field E = 1.0 kV/cm
temperature T = 300 K
thermal energy kT = 4.1419e-21 J
CLOSED FORM
log term = 4.921 (no unit)
r* = 0.3927 um
l* = 23.14 um
aspect ratio l*/r* = 58.9 (no unit)
barrier U* = 1.4951e-13 J
barrier U*/kT = 3.610e+07 (no unit)
FULL SPHEROID ENERGY, NUMERICAL PASS
r = 0.4017 um
l = 22.58 um
barrier = 1.4921e-13 J
barrier/kT = 3.602e+07 (no unit)
closed form / numerical barrier = 1.00198 (no unit)
field, wall, depolarization terms / barrier = -2.557, 3.000, 0.557
local exponent d ln U / d ln E = -2.557 (no unit)
THERMAL LIMIT
site density = 1e+19 1/m^2
attempt frequency = 1e+13 1/s
area = 1.0 mm^2, time = 1.0 s
largest usable barrier/kT = 59.87 (no unit)
log10(waiting time in s) at E above = 1.565e+07
FIELD SCAN: E (kV/cm), r (um), l (um), barrier/kT
  0.5  0.8019  66.444  2.116e+08
  1.0  0.4017  22.580  3.602e+07
  2.0  0.2013  7.645  6.113e+06
  5.0  0.0808  1.815  5.827e+05
 10.0  0.0405  0.608  9.802e+04
FAVOURABLE CASE
sigma = 3.33 mJ/m^2, eps_a = 4000, E = 10 kV/cm
barrier/kT = 2.582e+03 (no unit)
WHAT WOULD REACH THE THERMAL LIMIT
field needed at full sigma = 180 kV/cm
nucleus there: r = 2.29 nm, l = 6.27 nm
sigma needed at 1 kV/cm = 0.1184 mJ/m^2
reduction factor of sigma = 84.4 (no unit)
nucleus there: r = 4.76 nm, l = 267.5 nm
```
